# Quantum linear magnetoresistance of Weyl electrons in the lowest Landau level: verification in Python

```python
"""
Quantum linear magnetoresistance of Weyl nodes in the lowest Landau level (LLL).
Result under test (SI units, field B along z):
    rho_xx = C * N_i * B / (n^2 e),   C = N a^2 F(s) / (4 pi),   s = N a / (2 pi)
    F(s) = (1+s) exp(s) E1(s) - 1,    a = e^2 / (4 pi eps0 eps hbar v)
N: number of Weyl nodes, v: velocity along B, eps: background permittivity,
n: net carrier density, N_i: density of singly charged impurities,
l: magnetic length, kappa: inverse screening length, D: transverse diffusion.
Material inputs are rough values in the regime of low-density Cd3As2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import exp1, gammaln, k0, expit

e, hbar, eps0, kB = const.e, const.hbar, const.epsilon_0, const.k
pi = np.pi
meV = 1e-3 * e

nodes = 4
velocity = 1.0e6
eps = 36.0
density = 1.0e23
impurities = 5.0e23
field = 10.0


def coupling(v):
    return e**2 / (4 * pi * eps0 * eps * hbar * v)


def F(s):
    return (1 + s) * np.exp(s) * exp1(s) - 1


def coefficient(v):
    a = coupling(v)
    return nodes * a**2 * F(nodes * a / (2 * pi)) / (4 * pi)


def mag_length(B):
    return np.sqrt(hbar / (e * B))


def states_per_energy(B, v):
    return nodes / (4 * pi**2 * mag_length(B)**2 * hbar * v)


def kappa_squared(B, v):
    return e**2 * states_per_energy(B, v) / (eps0 * eps)


def fermi_energy(B, v):
    return density / states_per_energy(B, v)


# Spectrum and Hall response by diagonalization (energy unit hbar*v_perp/l).
# The spin-down space has one more oscillator state: no spurious edge mode.
levels = 12
lower = np.zeros((levels, levels + 1))
for j in range(levels):
    lower[j, j + 1] = np.sqrt(j + 1)
sx = np.zeros((2 * levels + 1, 2 * levels + 1), complex)
sy = np.zeros_like(sx)
for j in range(levels):
    up, down = j, levels + j
    sx[up, down] = sx[down, up] = 1
    sy[up, down], sy[down, up] = -1j, 1j
hall_values = []
for ratio in (1.0, 0.25):
    for k in (-1.3, -0.4, 0.2, 0.9):
        H = np.block([[ratio * k * np.eye(levels), np.sqrt(2) * lower],
                      [np.sqrt(2) * lower.T, -ratio * k * np.eye(levels + 1)]])
        energy, vec = np.linalg.eigh(H)
        pair = np.sqrt((ratio * k)**2 + 2 * np.arange(1, levels + 1))
        expected = np.sort(np.concatenate([pair, -pair, [-ratio * k]]))
        assert np.allclose(energy, expected, atol=1e-10)
        i0 = np.argmin(abs(energy + ratio * k))
        others = np.arange(len(energy)) != i0
        mx = vec[:, i0] @ sx @ vec[:, others]
        my = vec[:, others].T @ sy @ vec[:, i0]
        gap2 = (energy[i0] - energy[others])**2
        hall_values.append(abs(2 * np.sum((mx * my).imag / gap2)))
# Unity means that each LLL state adds exactly e/B to sigma_xy.
assert np.allclose(hall_values, 1.0, atol=1e-9)

# Static response of a linear branch: independent of q_z and of temperature.
grid = np.linspace(-80, 80, 32001)
response = []
for temperature in (0.1, 0.7):
    for q in (0.1, 1.0, 5.0):
        difference = expit(-grid / temperature) - expit(-(grid + q) / temperature)
        response.append(trapezoid(difference / q, grid))
assert np.allclose(response, 1.0, atol=1e-6)


# Diffusion constant from the golden rule, integrated with SI potentials.
def diffusion_golden(B, v, kappa2=None):
    l = mag_length(B)
    k2 = kappa_squared(B, v) if kappa2 is None else kappa2

    def integrand(x):
        U = e**2 / (eps0 * eps * ((x / l)**2 + k2))
        return x**3 / l**4 * (U / hbar)**2 * np.exp(-x**2 / 2)
    integral = sum(quad(integrand, lo, hi, epsabs=0, epsrel=1e-10)[0]
                   for lo, hi in ((0, 0.5), (0.5, 3), (3, 12)))
    return impurities * l**4 / (4 * v) * integral / (2 * pi)


def rho_full(B, v, kappa2=None):
    sxx = e**2 * states_per_energy(B, v) * diffusion_golden(B, v, kappa2)
    sxy = density * e / B
    return sxx / (sxx**2 + sxy**2)


# Scattering phases from real-space LLL densities around one impurity.
def phase_sums(v, m_max=650):
    a = coupling(v)
    s = nodes * a / (2 * pi)
    x_end = np.sqrt(m_max) + 8
    node, weight = np.polynomial.legendre.leggauss(900)
    x = 0.5 * x_end * (node + 1)
    w = 0.5 * x_end * weight
    m = np.arange(m_max + 1)[:, None]
    log_density = 2 * m * np.log(x) - x**2 - gammaln(m + 1)
    phase = 2 * a * (np.exp(log_density) @ (w * 2 * x * k0(2 * np.sqrt(s) * x)))
    step = phase[:-1] - phase[1:]
    mult = np.arange(1, m_max + 1)
    return np.sum(mult * step**2), np.sum(mult * 4 * np.sin(step / 2)**2), step[0]


a = coupling(velocity)
s = nodes * a / (2 * pi)
slow = velocity / 4
repeated = {}
for v in (velocity, slow):
    born, full, first_step = phase_sums(v)
    av = coupling(v)
    assert abs(born / (av**2 * F(nodes * av / (2 * pi))) - 1) < 1e-4
    D_phase = pi * impurities * v * mag_length(field)**4 * born
    assert abs(D_phase / diffusion_golden(field, v) - 1) < 1e-4
    repeated[v] = full / born - 1
    if v == velocity:
        largest_step = first_step

# Final law against the golden-rule integral and full tensor inversion.
for v in (velocity, slow):
    for B in (10.0, 20.0, 40.0):
        law = coefficient(v) * impurities * B / (density**2 * e)
        hall_ratio = law / (B / (density * e))
        assert abs(rho_full(B, v) / law - 1) < 2 * hall_ratio**2 + 1e-7

# Linearity comes from the field-dependent screening: freeze it and compare.
frozen = kappa_squared(field, velocity)
exponent = np.log(rho_full(40, velocity) / rho_full(10, velocity)) / np.log(4)
exponent_frozen = np.log(rho_full(40, velocity, frozen)
                         / rho_full(10, velocity, frozen)) / np.log(4)
assert abs(exponent - 1) < 1e-6 and exponent_frozen > 1.2


# Interband polarizability of one node, q -> 0, transverse to the field.
# Unit: hbar*v/l for energies; returns the sum that multiplies 2a/pi.
def interband_sum(k_fermi, cutoff):
    k = np.linspace(-cutoff, cutoff, 8001)
    E1 = np.sqrt(k**2 + 2)
    filled = -k < k_fermi
    total = np.where(filled, (1 + k / E1) / 2 / (E1 + k)**3,
                     (1 - k / E1) / 2 / (E1 - k)**3)
    for j in range(1, int(cutoff**2 / 2)):
        Ea, Eb = np.sqrt(k**2 + 2 * j), np.sqrt(k**2 + 2 * j + 2)
        strength = ((1 + k / Ea) * (1 + k / Eb)
                    + (1 - k / Ea) * (1 - k / Eb)) / 4
        total += np.where(Eb < cutoff, strength / (Ea + Eb)**3, 0)
    return trapezoid(total, k)


growth = interband_sum(0, 40) - interband_sum(0, 20)
assert abs(growth / (np.log(2) / 6) - 1) < 0.03

# Worked example.
l = mag_length(field)
kappa = np.sqrt(kappa_squared(field, velocity))
EF = fermi_energy(field, velocity)
E_first = np.sqrt(2) * hbar * velocity / l
B_min = brentq(lambda B: fermi_energy(B, velocity)
               - np.sqrt(2) * hbar * velocity / mag_length(B), 0.1, 100)
l_min = (np.sqrt(2) * nodes / (4 * pi**2 * density))**(1 / 3)
assert abs(B_min / (hbar / (e * l_min**2)) - 1) < 1e-8
assert B_min < field
C = coefficient(velocity)
rho = C * impurities * field / (density**2 * e)
rho_hall = field / (density * e)
D = diffusion_golden(field, velocity)
sigma_xx = e**2 * states_per_energy(field, velocity) * D

# Sizes of neglected effects.
F_form = quad(lambda t: t * np.exp(-t) / (t + s * np.exp(-t))**2, 0, 1)[0] \
    + quad(lambda t: t * np.exp(-t) / (t + s * np.exp(-t))**2, 1, 50)[0]
band_cutoff = 0.5 * e
polar = nodes * 2 * a / pi * interband_sum(EF * l / (hbar * velocity),
                                           band_cutoff * l / (hbar * velocity))
separation = 0.6e9
internode = F(s + (separation * l)**2 / 2) / F(s)
rms = e**2 / (4 * pi * eps0 * eps) * np.sqrt(2 * pi * impurities / kappa)
G = 1 / s - np.exp(s) * exp1(s)
broadening = 2 * pi * a**2 * l**2 * impurities * hbar * velocity * G
overlap = 2 * D * kappa / velocity
g_factor = 20.0
zeeman = g_factor * const.physical_constants["Bohr magneton"][0] * field / 2


def thermal_fraction(T):
    k = np.linspace(-40, 40, 40001) / l
    E = np.sqrt((hbar * velocity * k)**2 + E_first**2)
    n1 = nodes / (4 * pi**2 * l**2) * trapezoid(expit(-(E - EF) / (kB * T)), k)
    return n1 / density


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Weyl nodes N", nodes)
show("velocity v", velocity, "m/s")
show("permittivity eps", eps)
show("carrier density n", density * 1e-6, "cm^-3")
show("impurity density N_i", impurities * 1e-6, "cm^-3")
show("field B", field, "T")
show("lowest field of quantum limit", B_min, "T")
show("magnetic length l", l * 1e9, "nm")
show("Fermi wavenumber", EF / (hbar * velocity) * 1e-9, "nm^-1")
show("Fermi energy", EF / meV, "meV")
show("first Landau level", E_first / meV, "meV")
show("coupling a", a)
show("s", s)
show("screening length 1/kappa", 1e9 / kappa, "nm")
show("kappa*l", kappa * l)
show("F(s)", F(s))
show("F, small-s logarithm", -np.log(s) - np.euler_gamma - 1)
show("coefficient C", C)
show("diffusion constant D", D * 1e4, "cm^2/s")
show("sigma_xx", sigma_xx / 100, "S/cm")
show("sigma_xy", 1 / rho_hall / 100, "S/cm")
show("rho_xx", rho * 1e5, "mOhm cm")
show("rho_xx (SI)", rho, "Ohm m")
show("rho_xx slope", rho / field * 1e5, "mOhm cm/T")
show("Hall resistivity", rho_hall * 1e5, "mOhm cm")
show("rho_xx/Hall resistivity", rho / rho_hall)
show("field exponent 10-40 T", exponent, digits=6)
show("exponent, frozen screening", exponent_frozen)
show("Hall sum per LLL state, min", min(hall_values), digits=6)
show("Hall sum per LLL state, max", max(hall_values), digits=6)
print("Neglected effects:")
show("C for v/4 along B", coefficient(slow))
show("coupling a for v/4", coupling(slow))
show("rho_xx ratio, v/4 to v", coefficient(slow) / C)
show("screening form factor, change of F", 100 * (F_form / F(s) - 1), "%", 3)
show("interband cutoff (rough)", band_cutoff / e, "eV")
show("interband change of eps", 100 * polar, "%", 3)
show("Dirac-point separation (rough)", separation * 1e-9, "nm^-1")
show("scattering between points", 100 * internode, "%", 3)
show("largest phase step", largest_step, "rad", 3)
show("repeated LLL scattering", 100 * repeated[velocity], "%", 3)
show("same for v/4", 100 * repeated[slow], "%", 3)
show("rms impurity potential", rms / meV, "meV", 3)
show("collision broadening hbar/tau", broadening / meV, "meV", 3)
show("collision overlap 2*D*kappa/v", overlap, digits=3)
show("g factor (rough)", g_factor)
show("Zeeman energy", zeeman / meV, "meV", 3)
show("next-level filling n1/n at 77 K", thermal_fraction(77), digits=3)
show("next-level filling n1/n at 300 K", thermal_fraction(300), digits=3)
print("success")
```

Printed output:

```
Weyl nodes N: 4
velocity v: 1e+06 m/s
permittivity eps: 36
carrier density n: 1e+17 cm^-3
impurity density N_i: 5e+17 cm^-3
field B: 10 T
lowest field of quantum limit: 5.179 T
magnetic length l: 8.113 nm
Fermi wavenumber: 0.06496 nm^-1
Fermi energy: 42.76 meV
first Landau level: 114.7 meV
coupling a: 0.06077
s: 0.03869
screening length 1/kappa: 29.17 nm
kappa*l: 0.2782
F(s): 1.929
F, small-s logarithm: 1.675
coefficient C: 0.002268
diffusion constant D: 0.4849 cm^2/s
sigma_xx: 0.1817 S/cm
sigma_xy: 16.02 S/cm
rho_xx: 0.7078 mOhm cm
rho_xx (SI): 7.078e-06 Ohm m
rho_xx slope: 0.07078 mOhm cm/T
Hall resistivity: 62.42 mOhm cm
rho_xx/Hall resistivity: 0.01134
field exponent 10-40 T: 1
exponent, frozen screening: 1.353
Hall sum per LLL state, min: 1
Hall sum per LLL state, max: 1
Neglected effects:
C for v/4 along B: 0.01764
coupling a for v/4: 0.2431
rho_xx ratio, v/4 to v: 7.779
screening form factor, change of F: 5.19 %
interband cutoff (rough): 0.5 eV
interband change of eps: 7.68 %
Dirac-point separation (rough): 0.6 nm^-1
scattering between points: 0.276 %
largest phase step: 0.0541 rad
repeated LLL scattering: -0.0112 %
same for v/4: -0.167 %
rms impurity potential: 12.1 meV
collision broadening hbar/tau: 11.6 meV
collision overlap 2*D*kappa/v: 0.00333
g factor (rough): 20
Zeeman energy: 5.79 meV
next-level filling n1/n at 77 K: 3.21e-05
next-level filling n1/n at 300 K: 0.204
success
```
